\section*{Why Ferrimagnetic Domain Walls Move Fastest near Angular-Momentum Compensation}

\section{Result}

A domain wall in a ferrimagnetic racetrack, driven by the spin-orbit torque of an adjacent heavy metal, moves in the rigid-wall model at
\begin{equation}
v=\frac{\pi}{2}\left[\left(\frac{G}{\Delta\tau}\right)^2+\left(\frac{\delta}{D}\right)^2\right]^{-1/2}.
\label{main}
\end{equation}
Here $\delta=s_1-s_2$ is the net spin density of the two sublattices, $G=\alpha_1s_1+\alpha_2s_2$ their damping density, $\Delta$ the wall width parameter, $\tau$ the spin torque absorbed per volume, and $D$ the interfacial Dzyaloshinskii--Moriya (DMI) constant. With $G,\Delta,\tau,D$ fixed, the speed is largest at $\delta=0$, where
\begin{equation}
v_0=\frac{\pi\Delta\tau}{2G},
\label{v0}
\end{equation}
and it has fallen to $v_0/\sqrt2$ at $|\delta|=\delta_w=GD/(\Delta\tau)$.

The first term in (\ref{main}) is friction. The second is the cost of tilt: a moving wall with $\delta\neq0$ turns its central moment away from the direction in which the torque pushes best. Two qualifications follow from the derivation. In a temperature sweep $G$ varies too, which displaces the peak from the compensation temperature. Under a magnetic field a static tilt does not weaken the drive; the wall is slowed only when nothing can hold its azimuth and it keeps precessing.

\section{The two sublattices and what they add up to}

Let $\mathbf m_i$ be the unit vector along the magnetization $M_i$ of sublattice $i$, with $s_i=M_i/\gamma_i$ and $\gamma_i=g_i\mu_B/\hbar>0$. The film normal is $z$, the track runs along $x$, and $\mathbf p=\hat{\mathbf y}$. The energy density is
\begin{align}
u={}&\lambda\,\mathbf m_1\!\cdot\mathbf m_2+\sum_i\Big[\tfrac A2|\mathbf m_i'|^2-\tfrac K2m_{iz}^2+\tfrac\kappa2m_{iy}^2\nonumber\\
&-\tfrac D2(m_{iz}m_{ix}'-m_{ix}m_{iz}')-BM_im_{iz}\Big],
\end{align}
where a prime is $\partial_x$, $\lambda>0$ couples the sublattices antiparallel, $K$ is the perpendicular anisotropy, $\kappa$ an optional hard-axis anisotropy and $B$ an optional field. With $U=\int u\,dx$, each sublattice obeys
\begin{equation}
s_i\dot{\mathbf m}_i=\mathbf m_i\times\frac{\delta U}{\delta\mathbf m_i}+\alpha_is_i\mathbf m_i\times\dot{\mathbf m}_i+\tau_i[\mathbf p-\mathbf m_i(\mathbf m_i\cdot\mathbf p)].
\label{llg}
\end{equation}
The heavy metal carries current density $J$ and delivers a spin current $(\hbar/2e)\theta J$ per area, $\theta$ being the effective spin Hall angle. If a film of thickness $t$ absorbs all of it, $\tau=\tau_1+\tau_2=\hbar\theta J/(2et)$.

Define $\mathbf n=(\mathbf m_1-\mathbf m_2)/2$ and the small canting $\mathbf m=(\mathbf m_1+\mathbf m_2)/2$. Add the two equations (\ref{llg}). The intersublattice torques $\lambda\mathbf m_1\times\mathbf m_2$ and $\lambda\mathbf m_2\times\mathbf m_1$ cancel. On the left,
\begin{equation}
s_1\dot{\mathbf m}_1+s_2\dot{\mathbf m}_2=\delta\,\dot{\mathbf n}+s\,\dot{\mathbf m},\qquad s=s_1+s_2 .
\end{equation}
On the right set $\mathbf m_1=\mathbf n$, $\mathbf m_2=-\mathbf n$. Damping and spin torque are even under reversal of $\mathbf m_i$, so the sublattices add; the rate of change on the left is odd, so they subtract. That difference in parity is the origin of the effect.

The canting follows from subtracting the equations. Since $\mathbf m_1\times\mathbf m_2=(\mathbf n+\mathbf m)\times(\mathbf m-\mathbf n)=2\,\mathbf n\times\mathbf m$, the exchange torques now add to $4\lambda\,\mathbf n\times\mathbf m$. The torques of $A$, $K$, $\kappa$ and $D$ are equal on the two sublattices when $\mathbf m_1=-\mathbf m_2$, so they drop out of the difference. For $B=0$, small damping and $|\tau_1-\tau_2|\ll s|\dot{\mathbf n}|$,
\begin{equation}
s\dot{\mathbf n}=4\lambda\,\mathbf n\times\mathbf m
\;\Rightarrow\;
\mathbf m=-\frac{s}{4\lambda}\,\mathbf n\times\dot{\mathbf n},
\end{equation}
where the second form uses $\mathbf n\times(\mathbf n\times\mathbf m)=-\mathbf m$. Then $s\dot{\mathbf m}=-\rho\,\mathbf n\times\ddot{\mathbf n}$ with $\rho=s^2/(4\lambda)$, and
\begin{equation}
\delta\dot{\mathbf n}-\rho\,\mathbf n\times\ddot{\mathbf n}=\mathbf n\times\frac{\delta E}{\delta\mathbf n}+G\,\mathbf n\times\dot{\mathbf n}+\tau[\mathbf p-\mathbf n(\mathbf n\cdot\mathbf p)].
\label{n}
\end{equation}
Here $E[\mathbf n]$ is $U$ at $\mathbf m_1=-\mathbf m_2=\mathbf n$; apart from a constant its density is $A|\mathbf n'|^2-Kn_z^2+\kappa n_y^2-D(n_zn_x'-n_xn_z')-BMn_z$, with $M=M_1-M_2$. A field also cants the sublattices, by an amount of order $B(M_1+M_2)/\lambda$; the resulting correction to (\ref{n}) is, like the inertia, of order $1/\lambda$ and is neglected. The inertia $\rho$ is set aside until Section~\ref{inertia}.

\section{Wall coordinates}

Write $\mathbf n=(\sin\theta\cos\varphi,\sin\theta\sin\varphi,\cos\theta)$ (this polar angle is not the spin Hall angle). Using $\mathbf n\times\mathbf e_\theta=\mathbf e_\varphi$ and $\mathbf n\times\mathbf e_\varphi=-\mathbf e_\theta$, the components of (\ref{n}) are
\begin{align}
\delta\dot\theta&=-\frac{1}{\sin\theta}\frac{\delta E}{\delta\varphi}-G\sin\theta\,\dot\varphi+\tau\cos\theta\sin\varphi,\label{eth}\\
\delta\sin\theta\,\dot\varphi&=\frac{\delta E}{\delta\theta}+G\dot\theta+\tau\cos\varphi.\label{eph}
\end{align}
The static up-to-down wall balances exchange and anisotropy, $A\theta'^2=K\sin^2\theta$, hence $\theta'=\sin\theta/\Delta$ with $\Delta=\sqrt{A/K}$, and $\theta=2\arctan e^{(x-X)/\Delta}$. Assume that the moving wall keeps this shape, with time-dependent position $X$ and uniform azimuth $\varphi$. Then $\dot\theta=-\dot X\sin\theta/\Delta$. Because $dx=\Delta\,d\theta/\sin\theta$, the needed integrals are
\begin{equation}
\int\!\theta'dx=\pi,\quad \int\!\sin\theta\,\theta'dx=2,\quad\int\!\sin^2\theta\,dx=2\Delta,\quad\int\!\sin\theta\cos\theta\,dx=0.
\end{equation}
For this profile $n_zn_x'-n_xn_z'=\theta'\cos\varphi$, and moving the wall by $dX$ turns a strip from $n_z=-1$ to $+1$. The wall energy per area is therefore
\begin{equation}
E(X,\varphi)=\text{const}-2BMX-\pi D\cos\varphi+2\kappa\Delta\sin^2\varphi .
\end{equation}
For $D>0$ the preferred azimuth is $\varphi=0$, a N\'eel wall.

Multiply (\ref{eph}) by $\theta'$ and integrate. Since $\partial\theta/\partial X=-\theta'$, the energy term gives $-\partial E/\partial X=2BM$, so that $2\delta\dot\varphi=2BM-2G\dot X/\Delta+\pi\tau\cos\varphi$. Multiply (\ref{eth}) by $\sin\theta$ and integrate: $-2\delta\dot X=-\partial E/\partial\varphi-2\Delta G\dot\varphi$, the spin-torque term vanishing by the last integral. Dividing by $2$ and by $2\Delta$,
\begin{align}
\frac{G\dot X}{\Delta}+\delta\dot\varphi&=BM+\frac\pi2\tau\cos\varphi,\label{X}\\
G\dot\varphi-\frac{\delta\dot X}{\Delta}&=-\frac{\pi D}{2\Delta}\sin\varphi-\kappa\sin2\varphi.\label{phi}
\end{align}

\section{First contribution: drive against friction}

Take $B=\kappa=0$. If $\delta=0$, equation (\ref{phi}) lets $\varphi$ relax to zero, and (\ref{X}) gives $v=v_0$. The speed is linear in current and inversely proportional to damping. Net magnetization does not enter: spin torque pushes both sublattices, so magnetization compensation, $M=0$, has no special role here.

\section{Second contribution: tilt}

For $\delta\ne0$ and steady motion, $\dot\varphi=0$, the two equations become
\begin{equation}
v=v_0\cos\varphi,\qquad \pi D\sin\varphi=2\delta v .
\label{steady}
\end{equation}
The second is a balance of angular momentum. An advancing wall reverses the net spin it passes, at the rate $2\delta v$ per area, and the DMI must supply that angular momentum. It can do so only when the wall is tilted, and the tilt reduces the push by $\cos\varphi$. Inserting both relations in $\cos^2\varphi+\sin^2\varphi=1$,
\begin{equation}
\frac{1}{v^2}=\frac{1}{v_0^2}+\frac1{v_D^2},\qquad v_D=\frac{\pi D}{2|\delta|},
\label{sum}
\end{equation}
which is (\ref{main}). Dividing the relations in (\ref{steady}) gives $\tan\varphi=\delta/\delta_w$.

This state is stable. Eliminating $\dot X$ from (\ref{X}) and (\ref{phi}) yields
\begin{equation}
\frac{G^2+\delta^2}{G}\,\dot\varphi=\frac{\pi\tau\delta}{2G}\cos\varphi-\frac{\pi D}{2\Delta}\sin\varphi .
\end{equation}
The derivative of the right side with respect to $\varphi$ is negative where $\cos\varphi>0$ and $\sin\varphi$ has the sign of $\delta$, as here; the other root, $\varphi+\pi$, is unstable. The current-driven wall thus tilts and stops turning.

Two limits follow from (\ref{sum}). At weak current, $v_0\ll v_D$, friction dominates and $\delta$ hardly matters. At strong current the rigid-wall speed saturates at $v_D$ unless $\delta=0$. The peak therefore sharpens with current, $\delta_w\propto1/J$. A larger $D$ broadens it, but the wall energy $4\sqrt{AK}-\pi D$ must stay positive for the uniform domains to survive.

\section{Numbers for a GdCo-like film}

Sublattice 1 is Co ($g=2.2$) and sublattice 2 is Gd ($g=2.0$). Their magnetizations are modelled by $M_i(T)=M_i(0)(1-T/T_C)^{\beta_i}$ with $M_i(0)=900$ and $1100$ kA/m, $\beta_i=0.4$ and $0.7$, and $T_C=500$ K. Further, $\alpha_1=\alpha_2=0.05$, $A=10$ pJ/m, $K=100$ kJ/m$^3$, $D=0.10$ mJ/m$^2$, $\lambda=30$ MJ/m$^3$, $t=5$ nm, $\theta=0.15$ and $J=10^8$ A/cm$^2$. All but the magnetizations are held constant in temperature. Then $\Delta=10$ nm and $\tau=9.87$ kJ/m$^3$.

The magnetizations cancel at $T_M=244$ K. The spins cancel at $T_A=314$ K, where $M_{\rm Co}/M_{\rm Gd}=2.2/2.0$. There $G=3.135\times10^{-7}$ J\,s/m$^3$ and
\begin{equation}
v_0=\frac{\pi(10^{-8}\,\text{m})(9.87\times10^3\,\text{J/m}^3)}{2(3.135\times10^{-7}\,\text{J\,s/m}^3)}=495\ \text{m/s}.
\end{equation}
At $T_M$, $\delta=-3.56\times10^{-7}$ J\,s/m$^3$, so $v_D=441$ m/s; with $v_0=415$ m/s, equation (\ref{sum}) gives $302$ m/s.

The rigid profile was tested by integrating both equations (\ref{llg}) directly on 190 cells of 2.5 nm for 400 ps, without wall coordinates, and reading the speed from the last 100 ps:
\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $v_0$ (m/s) & $v$ (m/s) & $v$, full (m/s) & $\varphi$, $\varphi$ full\\
194 & 375 & 211 & 212 & $-56^\circ$, $-55^\circ$\\
244 & 415 & 302 & 303 & $-43^\circ$, $-42^\circ$\\
314 & 495 & 495 & 490 & $0^\circ$, $0^\circ$\\
374 & 611 & 401 & 403 & $49^\circ$, $48^\circ$
\end{tabular}
\end{center}
With four cells per $\Delta$ the grid itself lowers the speeds by about 1\%, so differences of that size carry no physical meaning. At 374 K the full speed is again 403 m/s when all the torque and damping are placed on Co with the same totals $\tau$ and $G$, as the addition rule requires.

The contributions can now be weighed. Between $T_M$ and $T_A$ the speed rises by a factor $495/302=1.64$. Lower friction supplies $495/415=1.19$, and removal of tilt supplies $1/\cos43^\circ=1.37$. From $T_A$ to 374 K friction alone would raise the speed by $1.23$; tilt multiplies it by $\cos49^\circ=0.66$, and the wall slows.

To separate tilt from $\delta$ itself, keep everything at 194 K and add a hard axis $\kappa=50$ kJ/m$^3$. It supplies the angular momentum at a small angle. Equations (\ref{X}) and (\ref{phi}) then give 368 m/s, and the full dynamics 361 m/s, against 212 m/s without the hard axis. The net spin is unchanged, yet nearly all of $v_0=375$ m/s returns. The loss is due to tilt.

The current dependence shows the same division. For $J=0.5$, $1$ and $2\times10^8$ A/cm$^2$ at fixed temperature, the formula gives 247, 495 and 989 m/s at $T_A$, but 188, 302 and 390 m/s at $T_M$, approaching $v_D=441$ m/s. This saturation assumes a rigid profile. As $\tau/K$ grows, the domains tilt and the wall deforms: at $T_M$ the steady solution of (\ref{n}) lies about 5\% above the formula at $2\times10^8$ A/cm$^2$ and has passed $v_D$ at $4\times10^8$ A/cm$^2$, still rising. At high current $v_D$ is a scale for the speed and not a bound.

\section{Third contribution: friction that changes with temperature}

In a sweep, the peak is where the bracket in (\ref{main}) is stationary:
\begin{equation}
\frac{GG'}{(\Delta\tau)^2}+\frac{\delta\delta'}{D^2}=0,
\end{equation}
a prime now meaning $d/dT$. Near compensation $\delta\approx\delta'(T-T_A)$, so to leading order
\begin{equation}
T_{\rm peak}-T_A\approx-\left(\frac{D}{\Delta\tau}\right)^2\frac{GG'}{\delta'^2}.
\label{shift}
\end{equation}
The power laws give $s_i'=-\beta_is_i/(T_C-T)$. At $T_A$ both $s_i$ equal $G/(2\times0.05)=3.135\times10^{-6}$ J\,s/m$^3$, and $T_C-T_A=186.4$ K. Hence, in J\,s/(m$^3$\,K),
\begin{align}
\delta'&=\frac{(0.7-0.4)\,3.135\times10^{-6}}{186.4}=5.05\times10^{-9},\\
G'&=-\frac{0.05\,(0.4+0.7)\,3.135\times10^{-6}}{186.4}=-9.25\times10^{-10}.
\end{align}
With $D/(\Delta\tau)=1.013$, equation (\ref{shift}) gives $+11.7$ K. Numerical maximization of (\ref{main}) puts the peak at 325 K, also 11.7 K above $T_A$, with $v=503$ m/s. The displacement is visible in temperature but adds only 2\% to the speed. It scales as $1/J^2$ at leading order.

Tilt has reduced the speed to $1/\sqrt2$ of the local $v_0$ at 239 K and 367 K, so the maximum is broad. It is a local maximum: the formula rises again close to $T_C$, where $G$ and $\delta$ both vanish, but there constant $A$, $K$, $D$ and a rigid wall are untenable.

\section{Contrast: drive by a field}

Set $\tau=0$. In (\ref{X}) the push $BM$ does not depend on $\varphi$. If a hard axis holds the azimuth, $\dot\varphi=0$ and
\begin{equation}
v_{\rm held}=\frac{\Delta BM}{G},
\end{equation}
whatever $\delta$ is, apart from a small change of wall width with tilt. For $D=0$ this requires $|\delta|v/\Delta\le\kappa$, since $|\sin2\varphi|\le1$ in (\ref{phi}). If nothing holds the azimuth, $D=\kappa=0$, then (\ref{phi}) gives $\dot\varphi=\delta\dot X/(\Delta G)$, and (\ref{X}) becomes $(\dot X/\Delta)(G+\delta^2/G)=BM$, so
\begin{equation}
v_{\rm free}=\frac{\Delta BMG}{G^2+\delta^2}.
\end{equation}
Precession now dissipates part of the field's work. At 374 K and 100 mT, $v_{\rm free}=166$ m/s (full dynamics 165 m/s). With $\kappa=50$ kJ/m$^3$, $v_{\rm held}=391$ m/s (386 m/s). The holding condition is met: $|\delta|v/\Delta=11.5$ kJ/m$^3$. At fixed $M$ and $G$, compensation thus speeds up a precessing field-driven wall, but gives no such gain to one already held. In a temperature sweep $M$ and $G$ change as well: in this model $v_{\rm free}$ is 176 m/s at $T_A$ and peaks at 215 m/s near 338 K. The DMI also holds the azimuth, as long as $|\delta|v/\Delta\le\pi D/(2\Delta)=15.7$ kJ/m$^3$, so with the film's own $D$ the wall at 374 K and 100 mT does not precess and moves at $v_{\rm held}$. At $T_M$ a field exerts no push at all.

\section{Inertia and the limiting speed}
\label{inertia}

Restore $\rho$. For steady translation $\ddot{\mathbf n}=v^2\mathbf n''$, while exchange contributes $-2A\,\mathbf n\times\mathbf n''$ to the right of (\ref{n}). Together they act as exchange with
\begin{equation}
A\to A-\tfrac12\rho v^2=A\left(1-\frac{v^2}{c^2}\right),\qquad c=\sqrt{\frac{2A}{\rho}}=\frac{\sqrt{8A\lambda}}{s}.
\end{equation}
The width shrinks to $\Delta\sqrt{1-v^2/c^2}$. At compensation, putting this width in (\ref{v0}) gives $v=v_0\sqrt{1-v^2/c^2}$. Squaring and collecting $v^2$ yields
\begin{equation}
v=\frac{v_0}{\sqrt{1+v_0^2/c^2}} .
\end{equation}
Here $c=7.8$ km/s, and the loss is 0.2\%. Lowering $\lambda$ to 1 MJ/m$^3$ with all else fixed makes $c=1.4$ km/s; the predicted speed ratio to the original case is 0.947, and the full dynamics give 0.943.

\section{Neglected effects and the real film}

\textbf{Heating.} A 4 nm Pt layer of resistivity 30 $\mu\Omega$\,cm releases $q=\rho_{\rm Pt}J^2d=1.2\times10^9$ W/m$^2$. A unit heat pulse on the surface of a half-space with conductivity $k$ and heat capacity $C$ leaves a surface temperature $1/\sqrt{\pi kCt'}$ after time $t'$; integrating over a pulse of length $t_p$ gives $\Delta T=2q\sqrt{t_p/(\pi kC)}$. For 2 ns and $C=1.6$ MJ/(m$^3$K) this is 40 K on thick oxide ($k=1.4$ W/(m\,K)) and 4 K on bare silicon ($k=140$ W/(m\,K)). The oxide value is comparable with the distance from $T_A$ to the edges of the peak. Both values count the substrate alone, and only the heat released in the Pt; current flowing through the GdCo adds to it. A thermal boundary resistance $R$ between metal and substrate adds up to $qR$, which is 6 to 12 K for $R=5$ to $10\times10^{-9}$ m$^2$K/W and so outweighs the silicon term; the heat capacity of the metal layers lowers the rise on oxide by about a quarter. Since $\Delta T\propto J^2$, doubling the current on oxide would heat by roughly 160 K in this estimate and invalidate the fixed-temperature speeds quoted above.

\textbf{Magnetostatics.} The charges of a N\'eel wall favour tilt. Treating the wall as an elliptic cylinder with demagnetizing factor $N=t/(t+\pi\Delta)$ adds $-\tfrac12\mu_0M^2N$ to $\kappa$. Relative to the DMI torque this is at most 3.3\% at $T_A$, where there is no tilt to enlarge, and 10.8\% at 374 K. From (\ref{main}), $d\ln v/d\ln D=\sin^2\varphi$, so the latter lowers the speed by about $0.108\cos49^\circ\sin^249^\circ\approx4\%$. This $N=0.14$ is on the high side: the dipolar energy of the actual profile gives $N\le t\ln2/(\pi\Delta)=0.11$, and a loss nearer 3\%. The shape anisotropy $\tfrac12\mu_0M^2$ of the film, 6\% of $K$ at 374 K, is taken to be included in $K$; its change with temperature is neglected.

\textbf{Smaller terms.} The Oersted field, $\mu_0Jd/2=2.5$ mT, exerts a torque on the azimuth of at most $\pi\Delta MB$ per area, which at $T_A$ is 1.4\% of the largest torque $\pi D$ that the DMI can supply. A depinning field of 10 mT there corresponds to 3.6\% of the driving pressure. The spin torque tilts the domains by $2.8^\circ$, from $\sin2\theta_0=\tau/K$; the full dynamics include this. Two torques are left out. A field-like spin-orbit torque acts on the azimuth as the Oersted field does. Current $J_f$ in the GdCo itself, with spin polarization $P$, carries a spin flux $\hbar PJ_f/(2e)$ that adds to or subtracts from $\delta v$ in (\ref{steady}); for $J_f=J/6$ and $P=0.1$ to $0.3$ it moves the point of zero tilt by 2 to 7 K, comparable with the displacement (\ref{shift}).

The parameters are rough values for thin GdCo on Pt, not a fit to a sample. Experiments on films of this family do find fast walls near angular-momentum compensation, with speeds of order 1 km/s. The least certain inputs are $\theta$ and $\alpha_i$: since $v_0\propto\theta/\alpha$ for equal $\alpha_i$, a factor of two in either moves the maximum by about the same factor. Real devices also break the assumption of constant temperature. A film that ends up 60 K above $T_A$ runs at 401 instead of 495 m/s in this model, so the operating point should be set by the film temperature during the pulse. At low drive, pinning and thermally activated creep replace steady flow, and (\ref{main}) does not apply. The numerical output below lists the values used.

\section*{Values computed for the example and the checks}
\begin{verbatim}
g Co, Gd: 2.2, 2.0; Curie T: 500 K
M at 0 K, Co, Gd: 900, 1100 kA/m
power-law exponents Co, Gd: 0.4, 0.7
damping alpha Co, Gd: 0.05, 0.05
A: 10 pJ/m; K: 100 kJ/m3; D: 0.10 mJ/m2
intersublattice exchange lambda: 30 MJ/m3
film: 5 nm; spin Hall angle: 0.15
current density J: 1.0e+08 A/cm2
wall width parameter: 10.0 nm
torque density tau: 9.87 kJ/m3
T_M (M=0): 243.9 K; T_A (delta=0): 313.6 K
at T_A: net M 55.1 kA/m, G 3.135e-07 J s/m3
half-width in delta at T_A: 3.175e-07 J s/m3
T=193.6 K: delta -6.15e-07, G 4.13e-07 J s/m3, v0 375 m/s
  v formula 211, simulated 212 m/s; tilt -55.8, sim. -55.0 deg
T=243.9 K: delta -3.56e-07, G 3.74e-07 J s/m3, v0 415 m/s
  v formula 302, simulated 303 m/s; tilt -43.2, sim. -42.3 deg
T=313.6 K: delta 0.00e+00, G 3.14e-07 J s/m3, v0 495 m/s
  v formula 495, simulated 490 m/s; tilt 0.0, sim. 0.1 deg
T=373.6 K: delta 2.95e-07, G 2.54e-07 J s/m3, v0 611 m/s
  v formula 401, simulated 403 m/s; tilt 49.0, sim. 48.3 deg
half current at T_M: formula 188, sim. 187 m/s
tilt blocked, coldest T: formula 368, sim. 361 m/s
torque+damping on Co only, hottest T: formula 401, sim. 403 m/s
field, free precession, hottest T: formula 166, sim. 165 m/s
field, azimuth held, hottest T: formula 391, sim. 386 m/s
test field: 100 mT; kappa: 50 kJ/m3
peak of v(T): 503 m/s at 325.3 K
peak shift from T_A: 11.7 K; leading order 11.7 K
v = v0/sqrt(2) at 238.6 K and 367.0 K
J=5.0e+07 A/cm2: v(T_A) 247, v(T_M) 188 m/s
J=1.0e+08 A/cm2: v(T_A) 495, v(T_M) 302 m/s
J=2.0e+08 A/cm2: v(T_A) 989, v(T_M) 390 m/s
saturation speed at T_M: 441 m/s
limiting speed c at T_A: 7813 m/s; speed loss 0.20 %
weak exchange 1 MJ/m3: c 1427 m/s, v ratio 0.947, sim. 0.943
heating inputs: Pt 4 nm, 30 uOhm cm, pulse 2 ns
substrate k oxide, Si: 1.4, 140 W/(m K); C 1.6 MJ/(m3 K)
heating on thick oxide: 40 K; on bare Si: 4.0 K
magnetostatic/DMI torque: 3.3 % at T_A, 10.8 % at hottest T
Oersted field: 2.5 mT; its torque/DMI torque 1.4 %
pinning, 10 mT at T_A, over drive: 3.6 %
domain tilt by torque: 2.8 deg
DMI/wall energy pi D/(4 sqrt(AK)): 0.079
\end{verbatim}
